# Time-dependent clustering: copper lines in SiOCH with varying spacing

**Conventions and premises.** $F(t)$ is the fraction of structures that have failed by time $t$, $S=1-F$ is the surviving fraction, and $\ln$ is the natural logarithm. A structure is a pair of copper combs separated by SiOCH and held at a fixed voltage. Its facing area is $A$ and its line spacing is $s$.

1. The spacing is uniform within a structure and varies from one structure to the next. Its distribution does not depend on $A$.
2. At given $s$, the failure time follows a Weibull law with shape $\beta>0$, and its cumulative hazard is proportional to $A$.
3. At fixed voltage the Weibull time scale is proportional to $s^m$, with $m>0$.

## Problem 1: From spacing to a hazard factor

Let $\tau$ be the Weibull time scale of a structure with reference area $A_0$ and reference spacing $s_r$. Write the cumulative hazard of a structure with area $A$ and spacing $s$ as a random factor times a common function of time.

**Solution.** Premise 3 gives the time scale $\tau(s)=\tau\,(s/s_r)^m$ for area $A_0$. With premise 2 the cumulative hazard is

$$H(t|s)=\frac{A}{A_0}\left(\frac{t}{\tau(s)}\right)^{\beta}=g\,x,\qquad g=\left(\frac{s_r}{s}\right)^{m\beta},\qquad x=\frac{A}{A_0}\left(\frac{t}{\tau}\right)^{\beta}.$$

A narrow spacing means a large $g$. We choose $s_r$ so that the mean of $g$ is 1, which requires that the mean of $s^{-m\beta}$ be finite.

## Problem 2: Averaging over the structures

Let $g$ follow a gamma distribution with mean 1 and shape $\alpha>0$,

$$p(g)=\frac{\alpha^{\alpha}}{\Gamma(\alpha)}\,g^{\alpha-1}e^{-\alpha g},\qquad g>0.$$

Find the variance of $g$ and the failed fraction $F$ of the whole population.

**Solution.** The gamma integral gives the moments

$$\langle g^k\rangle=\frac{\Gamma(\alpha+k)}{\alpha^{k}\,\Gamma(\alpha)},\qquad k>-\alpha.$$

Hence $\langle g\rangle=1$ and $\langle g^2\rangle=(\alpha+1)/\alpha$, so the variance is $1/\alpha$. A small $\alpha$ means strong variation between structures.

A structure with factor $g$ survives with probability $e^{-gx}$. The average over $g$ is

$$S=\frac{\alpha^\alpha}{\Gamma(\alpha)}\int_0^\infty g^{\alpha-1}e^{-(\alpha+x)g}\,dg=\left(\frac{\alpha}{\alpha+x}\right)^{\alpha},$$

and therefore

$$\boxed{F=1-\left(1+\frac{x}{\alpha}\right)^{-\alpha}}$$

For $\alpha\to\infty$ at fixed $x$ this becomes $1-e^{-x}$, the Weibull law without variation. For $x\to0$ at fixed $\alpha$, $F/x\to1$, so the leading term at low $F$ does not contain $\alpha$.

## Problem 3: The local Weibull slope

A Weibull plot shows $W=\ln[-\ln(1-F)]$ against $\ln t$. Find its local slope $b=dW/d\ln t$, its limit at low $F$, and the sign of its change with time.

**Solution.** From Problem 2, $-\ln(1-F)=\alpha\ln(1+x/\alpha)$. Since $dx/d\ln t=\beta x$,

$$\boxed{b=\frac{\beta x}{(\alpha+x)\ln(1+x/\alpha)}}$$

Set $w=\ln(1+x/\alpha)$. Then $x/(\alpha+x)=1-e^{-w}$, and

$$\frac{b}{\beta}=\frac{1-e^{-w}}{w}=\int_0^1e^{-wy}\,dy.$$

The integral tends to 1 as $w\to0$, so $b\to\beta$ at low $F$. It falls as $w$ grows, so $b$ decreases with time and the curve on the Weibull plot is concave.

The cause is selection. Among structures that survive to $x$, the density of $g$ is proportional to $g^{\alpha-1}e^{-(\alpha+x)g}$, whose mean is $\alpha/(\alpha+x)$. This mean falls with time because structures with narrow spacing tend to fail first.

## Problem 4: Time to a given failed fraction

Find the time $t_F$ at which the failed fraction reaches $F$, and its dependence on area.

**Solution.** Solving the result of Problem 2 for $x$ gives $x=\alpha[(1-F)^{-1/\alpha}-1]$. With the definition of $x$,

$$t_F=\tau\left(\frac{A_0}{A}\right)^{1/\beta}\left\{\alpha\left[(1-F)^{-1/\alpha}-1\right]\right\}^{1/\beta}.$$

A change of area multiplies $t_F$ by the same factor at every $F$. On the Weibull plot the curve moves sideways and keeps its shape. This rests on premise 1: a larger structure still has a single spacing, hence a single $g$.

## Problem 5: The tail and the mean lifetime

Find how $S$ falls at late times, and decide when the mean lifetime is finite.

**Solution.** For $x\to\infty$, $x^{\alpha}S\to\alpha^{\alpha}$. Because $x\propto t^\beta$, the tail is a power law, $S\propto t^{-\alpha\beta}$.

The mean of a positive time is $\langle t\rangle=\int_0^\infty S\,dt$. The integrand is at most 1, so only late times can make the integral diverge. By comparison with the power law, the mean is finite if and only if

$$\boxed{\alpha\beta>1}$$

In that case let $\tau_A=\tau(A_0/A)^{1/\beta}$ and substitute $u=x/\alpha$. The integral becomes a beta function:

$$\langle t\rangle=\frac{\tau_A\,\alpha^{1/\beta}}{\beta}\int_0^\infty\frac{u^{1/\beta-1}}{(1+u)^{\alpha}}\,du=\tau_A\,\alpha^{1/\beta}\,\frac{\Gamma(1+1/\beta)\,\Gamma(\alpha-1/\beta)}{\Gamma(\alpha)}.$$

If $\alpha\beta<1$, consider the restricted mean $M(T)=\int_0^TS\,dt$, which is the mean of the smaller of $t$ and $T$. Integrating the tail gives its leading growth for $T\to\infty$,

$$M(T)\sim\frac{\alpha^\alpha}{1-\alpha\beta}\,\tau_A\left(\frac{T}{\tau_A}\right)^{1-\alpha\beta},$$

which has no upper bound.

## Problem 6: Copper combs in SiOCH with $\alpha=1/2$

Take a model comb with $\alpha$ = 0.5. The other parameters are assumed: $\beta$ = 1.5, $m$ = 20, and $\tau$ = 10⁵ s at the stress voltage. A product has an assumed area ratio $A/A_0$ = 100, and the test structure has area $A_0$.

1. What spread of spacing does this $\alpha$ represent?
2. Find the local slope and the failure times at three failed fractions.
3. A straight line is drawn through the median of the test structure with the local slope found there. What time does it predict for $F$ = 10⁻⁴?
4. What can be said about the mean lifetime?

**Solution.**

**1. Spacing.** By Problem 1, $\ln s=\ln s_r-(\ln g)/(m\beta)$. The second derivative of $\ln\langle g^k\rangle$ with respect to $k$, taken at $k=0$, is the variance of $\ln g$. The moments of Problem 2 make it the trigamma function $\psi'(\alpha)$, and $\psi'(1/2)=\pi^2/2$. The standard deviation of $\ln s$ is therefore

$$\sigma_{\ln s}=\frac{\sqrt{\psi'(\alpha)}}{m\beta}=\frac{\pi}{\sqrt2\,m\beta},$$

which equals 0.0740. The variance of $g$ is 2.00. The large exponent $m\beta$ = 30.0 turns a small spread of spacing into a large spread of hazard.

**2. Slopes and times.** Problems 3 and 4 give:

| Failed fraction $F$ | Local slope $b$ | $t_F$, test structure (s) | $t_F$, product (s) |
|---|---|---|---|
| 10⁻⁴ | 1.50 | 215 | 10.0 |
| 0.5 | 0.812 | 1.31 × 10⁵ | 6080 |
| 0.9 | 0.322 | 1.35 × 10⁶ | 6.26 × 10⁴ |

The larger area shortens each time by the factor $(A/A_0)^{1/\beta}$ = 21.5. At the median, the mean hazard factor of the surviving structures has dropped from 1 to 0.250.

**3. Straight-line extrapolation.** With median $t_{50}$ and slope $b_{50}$ there, the line reaches $F$ at

$$t_{\rm line}=t_{50}\left[\frac{-\ln(1-F)}{\ln2}\right]^{1/b_{50}}.$$

For $F$ = 10⁻⁴ this is 2.42 s, while the clustering law gives 215 s. The line is too pessimistic by a factor of 88.9. The direction of the error follows from Problem 3: a concave curve lies below its tangent, so the tangent reaches a low $F$ too early.

**4. Mean lifetime.** Here $\alpha\beta$ = 0.750, which is below 1, so the mean lifetime is infinite although the median is finite. With $\alpha=1/2$ a finite mean would need $\beta>2$. The restricted mean of the test structure depends on the cut-off time $T$:

| $T$ (s) | $M(T)$ (s) |
|---|---|
| 10⁶ | 2.86 × 10⁵ |
| 10⁷ | 6.77 × 10⁵ |
| 10⁸ | 1.37 × 10⁶ |

An average lifetime taken from this population thus reflects the chosen $T$. The quantiles $t_F$ of Problem 4 do not depend on $T$ and describe the population at any area.